# Siloxane Links per Site in a Randomly Condensed Silsesquioxane Network: test program

```python
"""
Result under test: silicon sites with three equivalent arms, condensed pairwise
at random with equal reactivity, carry n siloxane links with probability
    T_n = C(3,n) p^n (1-p)^(3-n),   n = 0, 1, 2, 3,
in the limit of many sites. p = condensed fraction of all arms, q = 1 - p.
A link joins two arms; if both belong to one site, it adds two to that site's n.
w = factor by which each link already present on a site
multiplies the reactivity of its remaining arms (w = 1: equal reactivity).
"""
import random
from fractions import Fraction
from itertools import product
from math import comb

import numpy as np
from scipy.constants import N_A
from scipy.linalg import expm
from scipy.optimize import brentq

LINKS = np.arange(4)


def binomial_sites(p):
    return np.array([comb(3, n) * p**n * (1 - p)**(3 - n) for n in range(4)])


def sites_from_patterns(p):
    """Add the probabilities of the eight explicit arm patterns."""
    t = np.zeros(4)
    for pattern in product((0, 1), repeat=3):
        t[sum(pattern)] += np.prod([p if arm else 1 - p for arm in pattern])
    return t


def finite_sites(n_sites, n_links):
    arms, used = 3 * n_sites, 2 * n_links
    return [Fraction(comb(3, n) * comb(arms - 3, used - n), comb(arms, used))
            for n in range(4)]


def mean_links(t):
    return float(LINKS @ t)


def variance_links(t):
    return float(LINKS**2 @ t) - mean_links(t)**2


def pairings(arms, n_links):
    """Generate every way to join n_links disjoint pairs of arms."""
    if n_links == 0:
        yield ()
        return
    if len(arms) < 2 * n_links:
        return
    first, rest = arms[0], arms[1:]
    yield from pairings(rest, n_links)
    for k, partner in enumerate(rest):
        for others in pairings(rest[:k] + rest[k + 1:], n_links - 1):
            yield ((first, partner),) + others


def condense(n_sites, n_links, w, rng, forbid_self, forbid_double):
    """Form links one by one; return links per site and sites of free arms."""
    free = [site for site in range(n_sites) for _ in range(3)]
    links = [0] * n_sites
    bridged = set()
    made = 0
    while made < n_links:
        a = int(rng.random() * len(free))
        b = int(rng.random() * len(free))
        if a == b:
            continue
        i, j = free[a], free[b]
        if forbid_self and i == j:
            continue
        bridge = (min(i, j), max(i, j))
        if forbid_double and bridge in bridged:
            continue
        if w < 1 and rng.random() > w**(links[i] + links[j]):
            continue
        bridged.add(bridge)
        links[i] += 1
        links[j] += 1
        for index in sorted((a, b), reverse=True):
            free[index] = free[-1]
            free.pop()
        made += 1
    return links, free


def rate_solution(w, s):
    """Site fractions at reduced time s, starting without any links."""
    rates = np.zeros((4, 4))
    for n in range(3):
        rates[n, n] -= (3 - n) * w**n
        rates[n + 1, n] += (3 - n) * w**n
    return expm(rates * s) @ np.array([1.0, 0.0, 0.0, 0.0])


def rate_sites_at(w, p):
    s = brentq(lambda x: mean_links(rate_solution(w, x)) - 3 * p, 0.0, 60.0)
    return rate_solution(w, s)


def batch_average(repeats, forbid, rng):
    counts = np.zeros(4)
    for _ in range(repeats):
        links, _free = condense(20, 27, 1.0, rng, forbid, forbid)
        counts += np.bincount(links, minlength=4)
    return counts / counts.sum()


# Exact enumeration: 4 sites, 12 arms, 4 links
total, both, self_links = 0, 0, 0
site_counts = [0] * 4
for pairing in pairings(tuple(range(12)), 4):
    used = {arm for pair in pairing for arm in pair}
    total += 1
    site_counts[sum(arm in used for arm in (0, 1, 2))] += 1
    both += (0 in used and 1 in used)
    self_links += sum(a // 3 == b // 3 for a, b in pairing)
small_p = Fraction(8, 12)
assert [Fraction(c, total) for c in site_counts] == finite_sites(4, 4)
assert Fraction(both, total) - small_p**2 == -small_p * (1 - small_p) / 11
assert Fraction(self_links, total) == Fraction(8, 11)

# The finite result approaches the binomial one as 1/N
p = 0.90
q = 1 - p
t = binomial_sites(p)
gap = [max(abs(np.array([float(x) for x in finite_sites(n, 27 * n // 20)]) - t))
       for n in (200, 2000)]
assert abs(gap[0] / gap[1] - 10) < 0.2

# Arm patterns, moments, maxima and the crossing of T2 and T3
for trial in (0.1, 0.5, 0.9):
    patterns = sites_from_patterns(trial)
    assert np.allclose(patterns, binomial_sites(trial), atol=1e-14)
    assert abs(patterns.sum() - 1) < 1e-13
    assert abs(mean_links(patterns) - 3 * trial) < 1e-13
    assert abs(variance_links(patterns) - 3 * trial * (1 - trial)) < 1e-13
grid = np.linspace(0, 1, 3001)
curves = np.array([sites_from_patterns(x) for x in grid])
assert abs(grid[curves[:, 1].argmax()] - 1 / 3) < 1e-3
assert abs(grid[curves[:, 2].argmax()] - 2 / 3) < 1e-3
crossing = brentq(lambda x: np.diff(sites_from_patterns(x)[2:])[0], 0.3, 0.99)
assert abs(crossing - 0.75) < 1e-9

# Binomial fractions give two ratios of 3, and two ratios of 3 give binomial
# fractions; this does not prove independent condensation, since w < 1 combined
# with uneven cure can also give both ratios equal to 3
ratio_low, ratio_high = t[1]**2 / (t[0] * t[2]), t[2]**2 / (t[1] * t[3])
assert abs(ratio_low - 3) < 1e-10 and abs(ratio_high - 3) < 1e-10
built = [1.0, 1.7]
for _ in range(2):
    built.append(built[-1]**2 / (3 * built[-2]))
built = np.array(built) / sum(built)
assert np.allclose(built, sites_from_patterns(mean_links(built) / 3))

# Link-by-link simulation of a large system (self-links forbidden)
rng = random.Random(12345)
links, free = condense(20000, 27000, 1.0, rng, True, False)
simulated = np.bincount(links, minlength=4) / 20000
silanol_share = np.array([q**2, 2 * p * q, p**2])
simulated_share = np.bincount([links[i] for i in free], minlength=3) / len(free)
assert np.max(abs(simulated - t)) < 0.01          # sampling error about 0.0025
assert np.max(abs(simulated_share - silanol_share)) < 0.03

# Link-dependent reactivity: rate equations against simulation
for s in (0.3, 1.0, 2.5):
    assert np.allclose(rate_solution(1.0, s), binomial_sites(1 - np.exp(-s)))
slower, faster = rate_sites_at(0.5, p), rate_sites_at(2.0, p)
links_slow, _free = condense(20000, 27000, 0.5, rng, True, False)
simulated_slow = np.bincount(links_slow, minlength=4) / 20000
assert np.max(abs(simulated_slow - slower)) < 0.005
assert np.max(abs(simulated_slow - t)) > 0.015
assert variance_links(slower) < variance_links(t) < variance_links(faster)


def p_from_ratio(fractions):
    odds = 3 * fractions[3] / fractions[2]
    return odds / (1 + odds)


assert abs(p_from_ratio(sites_from_patterns(p)) - p) < 1e-12

# Uneven cure: cages and two zones, each with the same mean p
cage_share = 0.20
p_rest = (p - cage_share) / (1 - cage_share)
zones = {"cages": ((cage_share, 1.0), (1 - cage_share, p_rest)),
         "two zones": ((0.5, 0.82), (0.5, 0.98))}
mixed = {}
for name, parts in zones.items():
    mixed[name] = sum(share * sites_from_patterns(x) for share, x in parts)
    spread = sum(share * (x - p)**2 for share, x in parts)
    assert abs(mean_links(mixed[name]) - 3 * p) < 1e-12
    assert abs(variance_links(mixed[name]) - 3 * p * q - 6 * spread) < 1e-12

# Closed batch of 20 sites with 27 links
batch_exact = np.array([float(x) for x in finite_sites(20, 27)])
batch_open = batch_average(10000, False, rng)
batch_forbid = batch_average(10000, True, rng)
assert np.max(abs(batch_open - batch_exact)) < 0.003   # sampling error < 0.001

# Film of methylsilsesquioxane; standard atomic weights in g/mol
H, C, O, SI = 1.008, 12.011, 15.999, 28.085
density = 1.3
site_mass = C + 3 * H + SI + 3 * (p * O / 2 + q * (O + H))
monomer = C + 3 * H + SI + 3 * (O + H)
assert abs(site_mass - (monomer - 1.5 * p * (2 * H + O))) < 1e-10
site_density = density * N_A / site_mass * 1e-21
silanol_density = 3 * q * site_density
film_sites = site_density * 1e6 * 100


def show(label, fractions):
    print(f"{label}: T0..T3 = " + " ".join(f"{x:.4f}" for x in fractions))


print(f"condensed fraction p = {p:.2f}, free fraction q = {q:.2f}")
show("binomial, p = 0.90", t)
for other in (0.50, 0.75, 0.98):
    show(f"binomial, p = {other:.2f}", binomial_sites(other))
print(f"mean links per site = {mean_links(t):.3f}")
print(f"variance of links per site = {variance_links(t):.4f}")
print(f"T2 = T3 at p = {crossing:.4f}")
print(f"T1^2/(T0 T2) = {ratio_low:.4f}, T2^2/(T1 T3) = {ratio_high:.4f}")
print("silanol shares on T0, T1, T2 = "
      + " ".join(f"{x:.3f}" for x in silanol_share))
show("simulation, 20000 sites, w = 1", simulated)
print(f"enumeration, 4 sites and 4 links: {total} pairings")
print("  sites with 0..3 links: " + " ".join(
    str(Fraction(c, total)) for c in site_counts))
print(f"  expected self-links = {Fraction(self_links, total)}")
print(f"film density (input) = {density:.1f} g/cm3")
print(f"mean mass per site = {site_mass:.2f} g/mol")
print(f"site density = {site_density:.2f} nm^-3")
print(f"silanol density = {silanol_density:.2f} nm^-3"
      f" = {silanol_density * 1e21:.2e} cm^-3")
print(f"sites in 1 um2 x 100 nm of film = {film_sites:.2e}")
print(f"arm covariance in that film = {-p * q / (3 * film_sites - 1):.1e}")
print("Neglected effects at the same mean p = 0.90:")
for label, fractions in (("w = 0.5", slower), ("w = 2.0", faster)):
    show(label, fractions)
    print(f"  variance = {variance_links(fractions):.4f}, T2^2/(T1 T3) = "
          f"{fractions[2]**2 / (fractions[1] * fractions[3]):.2f}, "
          f"p from T3/T2 = {p_from_ratio(fractions):.3f}")
show("simulation, 20000 sites, w = 0.5", simulated_slow)
print(f"cage share = {cage_share:.2f}, p outside cages = {p_rest:.3f}")
for name, fractions in mixed.items():
    show(name, fractions)
    print(f"  variance = {variance_links(fractions):.4f}, T2^2/(T1 T3) = "
          f"{fractions[2]**2 / (fractions[1] * fractions[3]):.2f}")
show("20-site batch, exact, unrestricted", batch_exact)
show("20-site batch, simulated, unrestricted", batch_open)
show("20-site batch, no self-links or double bridges", batch_forbid)
print(f"expected self-links, unrestricted 20-site batch = {54 / 59:.3f}")
print("OK")
```

It prints:

```
condensed fraction p = 0.90, free fraction q = 0.10
binomial, p = 0.90: T0..T3 = 0.0010 0.0270 0.2430 0.7290
binomial, p = 0.50: T0..T3 = 0.1250 0.3750 0.3750 0.1250
binomial, p = 0.75: T0..T3 = 0.0156 0.1406 0.4219 0.4219
binomial, p = 0.98: T0..T3 = 0.0000 0.0012 0.0576 0.9412
mean links per site = 2.700
variance of links per site = 0.2700
T2 = T3 at p = 0.7500
T1^2/(T0 T2) = 3.0000, T2^2/(T1 T3) = 3.0000
silanol shares on T0, T1, T2 = 0.010 0.180 0.810
simulation, 20000 sites, w = 1: T0..T3 = 0.0011 0.0260 0.2445 0.7283
enumeration, 4 sites and 4 links: 51975 pairings
  sites with 0..3 links: 1/55 12/55 28/55 14/55
  expected self-links = 8/11
film density (input) = 1.3 g/cm3
mean mass per site = 69.82 g/mol
site density = 11.21 nm^-3
silanol density = 3.36 nm^-3 = 3.36e+21 cm^-3
sites in 1 um2 x 100 nm of film = 1.12e+09
arm covariance in that film = -2.7e-11
Neglected effects at the same mean p = 0.90:
w = 0.5: T0..T3 = 0.0000 0.0027 0.2947 0.7027
  variance = 0.2153, T2^2/(T1 T3) = 46.62, p from T3/T2 = 0.877
w = 2.0: T0..T3 = 0.0265 0.0559 0.1086 0.8090
  variance = 0.4811, T2^2/(T1 T3) = 0.26, p from T3/T2 = 0.957
simulation, 20000 sites, w = 0.5: T0..T3 = 0.0000 0.0029 0.2943 0.7028
cage share = 0.20, p outside cages = 0.875
cages: T0..T3 = 0.0016 0.0328 0.2297 0.7359
  variance = 0.2850, T2^2/(T1 T3) = 2.18
two zones: T0..T3 = 0.0029 0.0404 0.2104 0.7463
  variance = 0.3084, T2^2/(T1 T3) = 1.47
20-site batch, exact, unrestricted: T0..T3 = 0.0006 0.0237 0.2509 0.7248
20-site batch, simulated, unrestricted: T0..T3 = 0.0006 0.0238 0.2506 0.7250
20-site batch, no self-links or double bridges: T0..T3 = 0.0005 0.0227 0.2531 0.7237
expected self-links, unrestricted 20-site batch = 0.915
OK
```
